Dear colleague,

The Bethe–Salpeter equation (BSE) gives you two routes to a correlation energy: a trace formula built from the excitation energies, and an adiabatic connection built from the transition densities. I will derive their difference, show that it vanishes in the direct random-phase approximation (RPA), and show that with exchange in the kernel their second-order terms differ by a factor of two. Then I will put in numbers for H₂ as its bond is stretched.

1. Premises

I use atomic units (hartree and bohr), a finite basis of real spin orbitals and a closed-shell Hartree–Fock reference. The indices i, j label occupied spin orbitals, a, b virtual ones, and p, q, r, s either kind. The integral (pq|rs) is the Coulomb repulsion between the products φ_p φ_q and φ_r φ_s, each summed over spin. Matrices act on the space of pairs ia, spin flips included.

The diagonal matrix Δ holds the Hartree–Fock gaps Δ_ia = ε_a − ε_i. I take them positive and keep them fixed while the Coulomb interaction v is scaled by a factor λ between 0 and 1. A prime means d/dλ. The BSE with a static kernel is

AX + BY = XΩ,  BX + AY = −YΩ,  XᵀX − YᵀY = 1,  (1)

where Ω is the diagonal matrix of excitation energies, each column of X and Y belongs to one excitation, and

A = Δ + λV − C,  B = λV − D,  (2)

V[ia,jb] = (ia|jb),  C[ia,jb] = W(ij|ab),  D[ia,jb] = W(ib|ja).

I consider three choices of the exchange interaction W. Direct RPA has W = 0. Time-dependent Hartree–Fock (TDHF) has the bare interaction, W = λv. The screened choice, which I label BSE, has W = λv + λ²vχv. Here χ = (χ₀⁻¹ − λV)⁻¹ is the static direct-RPA response and χ₀ = −2Δ⁻¹ is that of independent pairs, so that

W(pq|rs) = λ(pq|rs) − 2λ² Σ (pq|ia) G[ia,jb] (jb|rs),  G = (Δ + 2λV)⁻¹,  (3)

with the sum over both pairs. The inverse exists because Δ is positive definite and the Coulomb matrix V is positive semidefinite. In all three cases A and B are real, symmetric and smooth in λ.

My last premise is stability: S = A + B and T = A − B are positive definite for 0 ≤ λ ≤ 1.

The two energies are defined by

E_tr = ½ [Tr Ω − Tr A] at λ = 1,  (4)

E_ac = ½ ∫₀¹ Tr(KP) dλ.  (5)

Both K and P consist of two by two blocks. The direct kernel K has V in all four. The upper blocks of P are XXᵀ − 1 and XYᵀ, and the lower ones are YXᵀ and YYᵀ, all taken at coupling λ. Multiplying out gives

Tr(KP) = Tr[V(Q − 1)],  Q = (X + Y)(X + Y)ᵀ.  (6)

A column of X + Y holds the coefficients of one transition density. You can therefore read Tr(VQ) as the Coulomb self-repulsion of the transition densities, summed over all excitations.

2. Solving the eigenvalue problem

Put Z₊ = X + Y and Z₋ = X − Y. The sum and the difference of the first two equations in (1) are

SZ₊ = Z₋Ω,  TZ₋ = Z₊Ω.  (7)

By stability, T has a positive definite square root, and T^(1/2) S T^(1/2) is symmetric and positive definite. It can thus be written UΩ²Uᵀ, with U orthogonal and Ω real and positive. Substitution shows that

Z₊ = T^(1/2) U Ω^(−1/2),  Z₋ = T^(−1/2) U Ω^(1/2)

solve (7). They obey Z₊ᵀZ₋ = 1, and the symmetric part of this relation is the normalization in (1). Since Z₋ᵀ is the inverse of Z₊, the inverse of Q = Z₊Z₊ᵀ is Z₋Z₋ᵀ. Using (7) twice, we also find QSQ = Z₊ΩZ₊ᵀ = TZ₋Z₊ᵀ, that is,

QSQ = T.  (8)

At λ = 0 we have S = T = Δ, so Q = 1 and P = 0.

3. The trace formula as an integral over the coupling

Let E(λ) = ½ [Tr Ω − Tr A] at coupling λ. Then E(0) = 0 and E(1) = E_tr, so E_tr is the integral of E′.

Equation (7) gives TSZ₊ = Z₊Ω². Hence Tr Ω = Tr (TS)^(1/2) and (TS)^(−1/2) = Z₊Ω⁻¹Z₋ᵀ. The square root is analytic around the positive eigenvalues of TS. Cyclic invariance of the trace then lets us differentiate as for a number, even where excitations are degenerate:

(Tr Ω)′ = ½ Tr[(TS)^(−1/2) (TS′ + T′S)].

By (7), (TS)^(−1/2) T = Z₊Z₊ᵀ = Q and S (TS)^(−1/2) = Z₋Z₋ᵀ = Q⁻¹. Therefore

(Tr Ω)′ = ½ Tr[S′Q + T′Q⁻¹].

Insert S′ = A′ + B′ and T′ = A′ − B′, subtract Tr A′ and halve:

E′ = ¼ Tr[A′(Q + Q⁻¹ − 2) + B′(Q − Q⁻¹)].  (9)

To compare this with (5), let M be the block matrix with A in both diagonal blocks and B in both off-diagonal blocks. The definitions of Z₊ and Z₋ give Q + Q⁻¹ = 2(XXᵀ + YYᵀ) and Q − Q⁻¹ = 2(XYᵀ + YXᵀ). The right side of (9) is thus ½ Tr(M′P), and

E_tr = ½ ∫₀¹ Tr(M′P) dλ.  (10)

The trace formula is itself an adiabatic connection, with the slope M′ as its kernel. Now subtract (5). By (2), M′ − K has −C′ in its diagonal blocks and −D′ in the others, so

E_tr − E_ac = ½ ∫₀¹ Tr[(M′ − K)P] dλ
= −¼ ∫₀¹ Tr[C′(Q + Q⁻¹ − 2) + D′(Q − Q⁻¹)] dλ.  (11)

This is the general result. The two energies agree if A and B are linear in λ and their slope is the kernel used in (5), that is, if M = M(0) + λK. Direct RPA meets both conditions, since C = D = 0.

TDHF is linear in λ, but its slope contains exchange and K does not, which leaves the difference (11). If you replaced K by that slope, (5) would return E_tr.

The screened BSE is not linear in λ. Even if you put its screened exchange into (5), by replacing K with [M(λ) − M(0)]/λ, a remainder is left. Writing M = M(0) + λM₁ + λ²M₂ + …, the slope M′ exceeds this replacement by λM₂ + …, and the first line of (11) turns that excess into an energy difference.

4. Second order

To define orders, stop the path at λ = η instead of 1 and expand in η at fixed Δ. I write E⁽²⁾ for the coefficient of η². Expand

A = Δ + λA₁ + …,  B = λB₁ + …,  Q = 1 + λQ₁ + ….

The terms of (8) linear in λ are Q₁Δ + ΔQ₁ + A₁ + B₁ = A₁ − B₁. The matrix A₁ cancels, and because Δ is diagonal,

Q₁[ia,jb] = −2 B₁[ia,jb]/d,  d = Δ_ia + Δ_jb.  (12)

Since Q⁻¹ = 1 − λQ₁ + …, the combination Q + Q⁻¹ − 2 starts at λ², while Q − Q⁻¹ = 2λQ₁ + …. Equation (9) then starts as ½ λ Tr(B₁Q₁), and half of (6) starts as ½ λ Tr(VQ₁). Integration over λ supplies η²/2, so

E_tr⁽²⁾ = −½ Σ B₁²/d,  E_ac⁽²⁾ = −½ Σ V B₁/d.  (13)

In these sums the matrices are multiplied element by element, and i, a, j, b run without restriction.

In direct RPA, B₁ = V and the two sums coincide, as (11) requires. In TDHF,

B₁[ia,jb] = (ia|jb) − (ib|ja).

The same B₁ holds for the screened BSE, because the screening term in (3) starts at λ². In this notation the second-order Møller–Plesset energy is

E_MP2 = −¼ Σ B₁²/d.

Now interchange the summation labels a and b. This leaves d unchanged, turns (ib|ja) into (ia|jb) and reverses the sign of B₁. Consequently Σ (ib|ja) B₁/d = −Σ (ia|jb) B₁/d, and therefore Σ B₁²/d = 2 Σ V B₁/d. Equation (13) becomes

E_tr⁽²⁾ = 2 E_MP2,  E_ac⁽²⁾ = E_MP2.  (14)

With bare or statically screened exchange, the spin-orbital trace formula counts the second-order energy twice, and the adiabatic connection with the direct kernel counts it once. Their second-order difference is E_MP2 itself, which is negative unless every element of B₁ vanishes.

5. H₂ in a minimal basis

Place nuclei 1 and 2 a distance R apart, each with one normalized Gaussian proportional to exp(−αr²). I assume α = 0.4 bohr⁻², so the numbers below belong to this model. The overlap is σ = exp(−αR²/2). The product of two basis functions is a Gaussian of exponent 2α at their midpoint, so all Coulomb integrals reduce to f(β,x) = erf(x√β)/x, with f(β,0) = 2√(β/π). The matrix elements of kinetic energy plus nuclear attraction are

h₁₁ = 3α/2 − f(2α,0) − f(2α,R),
h₁₂ = σ [α(3 − αR²)/2 − 2f(2α,R/2)],

and the repulsion integrals are

γ₀ = (11|11) = f(α,0),  γ₁ = (11|22) = f(α,R),
γ₂ = (11|12) = σ f(α,R/2),  γ₃ = (12|12) = σ² f(α,0).

The occupied orbital g and the virtual orbital u are the normalized sum and difference of the two Gaussians. With upper signs for g and lower signs for u, and with J_g = (gg|gg) and J_u = (uu|uu),

h_g, h_u = (h₁₁ ± h₁₂)/(1 ± σ),
J_g, J_u = (γ₀ + γ₁ ± 4γ₂ + 2γ₃)/[2(1 ± σ)²],
J = (gg|uu) = (γ₀ + γ₁ − 2γ₃)/[2(1 − σ²)],
k = (gu|gu) = (γ₀ − γ₁)/[2(1 − σ²)].

The orbital energies are ε_g = h_g + J_g and ε_u = h_u + 2J − k. All four spin-orbital pairs share the gap Δ = ε_u − ε_g.

Parity makes (gg|gu) and (uu|gu) vanish, so (3) leaves J unscreened, and C = λJ times the unit matrix in both TDHF and BSE. The remaining element, w = W(gu|gu), is

w = λk in TDHF,
w = λk − 4λ²k²/(Δ + 4λk) = λkΔ/(Δ + 4λk) in BSE.

The sum of the two spin-conserving pairs is the singlet, with V = 2k and D = w. Their difference is a triplet component, with V = 0 and D = w. The two spin-flip pairs have V = 0, and D couples them to each other with eigenvalues ±w. The problem thus splits into four one-dimensional blocks:

singlet:  A_s = Δ + λ(2k − J),  B_s = 2λk − w,
three triplet components:  A_t = Δ − λJ,  B_t = −w, −w, +w.

In each block Ω = √(A² − B²), and (8) gives Q = √[(A − B)/(A + B)]. Equations (4) to (6) become

E_tr = ½ [√(A_s² − B_s²) − A_s] + (3/2) [√(A_t² − w²) − A_t] at λ = 1,  (15)

E_ac = k ∫₀¹ (√[(A_s − B_s)/(A_s + B_s)] − 1) dλ.  (16)

At second order each block contributes −k²/(4Δ) to (15), for a total of −k²/Δ, whereas (16) gives −k²/(2Δ) = E_MP2. This is (14). For direct RPA, drop J and w from the blocks. The integrand of (16) is then √[Δ/(Δ + 4λk)] − 1, and both formulas give

E_RPA = ½ [√(Δ(Δ + 4k)) − Δ − 2k].

For comparison, full configuration interaction (FCI) in this basis mixes the configurations g² and u². They are coupled by k and separated by 2δ = 2(h_u − h_g) + J_u − J_g, so the correlation energy is E_FCI = δ − √(δ² + k²).

Stability of the triplet requires Δ − λJ − w > 0. This expression decreases with λ, so its value at λ = 1 decides. For the singlet, B_s ≥ 0, so the condition is Δ − λJ + w > 0. This expression is concave in λ and positive at λ = 0, so again λ = 1 decides. Because (16) contains the singlet block alone, I evaluate it wherever that block is stable, while (15) needs all four.

Here are the correlation energies in hartree. A dash marks an entry for which a required block is unstable.

R (bohr)       1.4       2.0       2.5       3.0       4.0
MP2          -0.0093   -0.0155   -0.0242   -0.0372   -0.0812
direct RPA   -0.0148   -0.0227   -0.0323   -0.0445   -0.0747
TDHF, E_tr   -0.0393   -0.1001      —         —         —
TDHF, E_ac   -0.0110   -0.0182   -0.0273   -0.0394   -0.0720
BSE, E_tr    -0.0258   -0.0494   -0.1056      —         —
BSE, E_ac    -0.0137   -0.0238   -0.0374   -0.0568      —
FCI          -0.0150   -0.0282   -0.0481   -0.0782   -0.1630

The triplet loses stability at R = 2.25 bohr in TDHF and at 2.60 bohr in BSE, and the trace formula ends there. The BSE singlet carries the adiabatic connection on to 3.44 bohr. In every TDHF and BSE entry of the table, the trace formula lies below FCI and the adiabatic connection lies above it.

At R = 1.4 bohr the ratio E_tr/E_ac is 3.57 in TDHF and 1.88 in BSE. Putting the screened exchange into the kernel of (5), as described after (11), gives -0.0276 hartree, which overshoots the BSE trace value of -0.0258 hartree. With the direct kernel, subtracting (16) from (15) gives a BSE difference of -0.01207 hartree, and integrating the exchange terms in (11) over the four blocks gives the same -0.01207 hartree.